# Why a heavier metal mass drops out of the Richardson constant: a numerical check

```python
"""
Result under test: for thermionic emission from a metal band (mass m_m) into
an insulator band (mass m_i <= m_m), with energy and transverse wave vector
conserved and unit transmission of every open channel,
    J = A T^2 exp(-phi/kT),   A = 4 pi e m_i k^2 / h^3,
which does not contain m_m.  For m_m < m_i the constant is multiplied by
    1 - (1 - m_m/m_i) exp(-u_c/kT),   u_c = W m_m/(m_i - m_m).
phi: insulator band edge above the Fermi level; W: the same edge above the
metal band bottom; masses are in units of the free-electron mass.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
from functools import lru_cache

import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit

q, kB, hbar, h, m0 = sc.e, sc.k, sc.hbar, sc.h, sc.m_e
HB2 = hbar**2 / m0 / q * 1e18          # hbar^2/m0 in eV nm^2

# Rough parameters: metal electrode on a tantalum pentoxide film
m_i, m_m, m_m_alt = 0.3, 2.0, 1.0
phi, fermi_depth = 1.0, 5.0
W = phi + fermi_depth
T, thickness, field = 400.0, 20.0, 0.02     # K, nm, V/nm
eps_optical, eps_static = 4.5, 25.0
mobility = 1.0                             # cm^2/(V s)
breakdown = 4.0                            # MV/cm
barrier_slope = 1e-4                       # eV/K, fall of phi with T
nonparabolicity = 0.2                      # 1/eV
kT = kB * T / q


@lru_cache(maxsize=None)
def legendre_rule(n):
    """Nodes and weights on [-1, 1], computed once for each n."""
    return np.polynomial.legendre.leggauss(n)


def gauss(a, b, n):
    x, w = legendre_rule(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def metal_flux(mm, mi, depth, barrier, wrong_criterion=False):
    """Number flux by integration over METAL wave vectors.

    Reduced units: kT = hbar = m0 = 1; Fermi-Dirac occupation.
    """
    span = 45.0
    kts, wts = gauss(0.0, np.sqrt(2 * max(mm, mi) * span), 400)
    total = 0.0
    for kt, wt in zip(kts, wts):
        needed = depth                     # normal energy needed in the metal
        if not wrong_criterion:
            needed += kt**2 / (2 * mi) - kt**2 / (2 * mm)
        kz_min = np.sqrt(2 * mm * max(needed, 0.0))
        kz_max = np.sqrt(kz_min**2 + 2 * mm * span)
        kz, wz = gauss(kz_min, kz_max, 140)
        energy = barrier - depth + (kt**2 + kz**2) / (2 * mm)
        total += wt * 2 * np.pi * kt * np.sum(wz * kz / mm * expit(-energy))
    return 2 * total / (2 * np.pi)**3


def current_density(mm, temperature):
    """Emission current density in A/cm^2 from the metal-side integral."""
    t = kB * temperature / q
    unit = q * m0 * (kB * temperature)**2 / hbar**3
    return metal_flux(mm, m_i, W / t, phi / t) * unit * 1e-4


# Richardson constant: formula against a plot made from metal-side fluxes
A_free = 4 * np.pi * q * m0 * kB**2 / h**3 * 1e-4
A_star = A_free * m_i


def richardson_plot(mm):
    temps = np.array([350.0, 450.0])
    y = np.log([current_density(mm, t) / t**2 for t in temps])
    slope = (y[1] - y[0]) / (1 / temps[1] - 1 / temps[0])
    return np.exp(y[0] - slope / temps[0]), -slope * kB / q


A_plot, phi_plot = richardson_plot(m_m)
A_plot_alt, phi_plot_alt = richardson_plot(m_m_alt)
assert abs(A_plot / A_star - 1) < 1e-5
assert abs(A_plot_alt / A_star - 1) < 1e-5
assert abs(phi_plot - phi) < 1e-6 and abs(phi_plot_alt - phi) < 1e-6
J = current_density(m_m, T)
J_300 = current_density(m_m, 300.0)
assert abs(J / (A_star * T**2 * np.exp(-phi / kT)) - 1) < 1e-5

# Wrong criterion: only the metal's normal energy is compared with W
right = metal_flux(m_m, m_i, W / kT, phi / kT)
wrong = metal_flux(m_m, m_i, W / kT, phi / kT, wrong_criterion=True)
wrong_ratio = wrong / right
assert abs(wrong_ratio / (m_m / m_i) - 1) < 1e-5

# Lighter emitter: shallow band (correction visible) and deep band (not)
light, shallow = 0.1, 2.0                   # mass; W in units of kT
crossing = shallow * light / (m_i - light)
formula_light = 1 - (1 - light / m_i) * np.exp(-crossing)
reference = m_i / (2 * np.pi**2) * np.exp(-phi / kT)
direct_light = metal_flux(light, m_i, shallow, phi / kT) / reference
assert abs(direct_light / formula_light - 1) < 3e-4   # kink in the integrand
direct_zero = metal_flux(light, m_i, 1e-9, phi / kT) / reference
assert abs(direct_zero / (light / m_i) - 1) < 3e-4
direct_deep = metal_flux(light, m_i, W / kT, phi / kT) / reference
assert abs(direct_deep - 1) < 1e-5
crossing_deep = W * light / (m_i - light)


# Explicit count of transverse modes of a periodic square at energy E_c + kT
def count_modes(mm, mx, my, side=500.0):
    reach = np.sqrt(2 * mm * (W + kT) / HB2)
    n = int(reach * side / (2 * np.pi)) + 1
    k2 = (2 * np.pi / side * np.arange(-n, n + 1))**2
    incident = accepted = 0
    for kx2 in k2:
        in_metal = HB2 * (kx2 + k2) / (2 * mm) < W + kT
        in_insulator = HB2 * (kx2 / mx + k2 / my) / 2 < kT
        incident += np.count_nonzero(in_metal)
        accepted += np.count_nonzero(in_metal & in_insulator)
    return incident / side**2, accepted / side**2


inc, acc = count_modes(m_m, m_i, m_i)
inc_alt, acc_alt = count_modes(m_m_alt, m_i, m_i)
sin2 = m_i * kT / (m_m * (W + kT))
sin2_alt = m_i * kT / (m_m_alt * (W + kT))
modes_formula = m_i * kT / (2 * np.pi * HB2)
assert abs(acc / modes_formula - 1) < 0.01       # finite-box counting noise
assert acc == acc_alt and abs(inc / inc_alt - m_m / m_m_alt) < 0.01
assert abs(acc / inc / sin2 - 1) < 0.01
assert abs(acc_alt / inc_alt / sin2_alt - 1) < 0.01
acc_aniso = count_modes(m_m, m_i, 2 * m_i)[1]
aniso_factor = acc_aniso / acc
assert abs(aniso_factor / np.sqrt(2) - 1) < 0.015

# Insulator-side picture: band density of states times one-way velocity
N_c = 2 * (m_i * m0 * kB * T / (2 * np.pi * hbar**2))**1.5
v_R = np.sqrt(kB * T / (2 * np.pi * m_i * m0))
assert abs(q * N_c * v_R * 1e-4 / (A_plot * T**2) - 1) < 1e-5


# Transmission when potential and mass change over a length 'width' (k_t = 0)
def graded_transmission(mm, width, slices=6000):
    edges = np.linspace(-30 * width, 30 * width, slices + 1)
    x = 0.5 * (edges[1:] + edges[:-1])
    d = edges[1] - edges[0]
    g = expit(-x / width)
    mass = m_i + (mm - m_i) * g
    k = np.sqrt(2 * mass * (kT + W * g) / HB2)
    z = k / mass
    cosines, sines = np.cos(k * d), np.sin(k * d)
    psi, slope = 1.0 + 0j, 1j * np.sqrt(2 * kT / (m_i * HB2))
    for j in range(slices - 1, -1, -1):
        c, s = cosines[j], sines[j]
        psi, slope = psi * c - slope / z[j] * s, slope * c + z[j] * psi * s
    z_left = np.sqrt(2 * (kT + W) / (mm * HB2))
    r = (1j * z_left * psi - slope) / (1j * z_left * psi + slope)
    return 1 - abs(r)**2


def step_transmission(mm, normal, transverse):
    v2 = np.sqrt(normal / m_i)
    v1 = np.sqrt((W + normal + transverse * (1 - m_i / mm)) / mm)
    return 4 * v1 * v2 / (v1 + v2)**2


T_sharp = graded_transmission(m_m, 2e-4)
T_smooth = graded_transmission(m_m, 1.0)
assert abs(T_sharp / step_transmission(m_m, kT, 0.0) - 1) < 3e-3
assert T_smooth > 0.95 > T_sharp


def mean_step_transmission(mm):
    s, ws = gauss(0.0, 6.5, 120)            # normal energy = s^2 kT
    u, wu = np.polynomial.laguerre.laggauss(24)
    table = step_transmission(mm, kT * s[:, None]**2, kT * u[None, :])
    return np.sum((ws * 2 * s * np.exp(-s**2))[:, None] * wu * table)


T_mean = mean_step_transmission(m_m)
T_mean_alt = mean_step_transmission(m_m_alt)
assert 0 < T_mean_alt < T_mean < 1

# Image force: barrier phi - image/x - field*x
image = q / (16 * np.pi * sc.epsilon_0 * eps_optical) * 1e9


def barrier_profile(x):
    return phi - image / x - field * x


x_top = np.sqrt(image / field)
top = barrier_profile(x_top)
lowering = phi - top
grid = np.linspace(0.2, thickness, 200001)
assert abs(barrier_profile(grid).max() - top) < 1e-7
image_factor = np.exp(lowering / kT)

# WKB estimate of tunnelling just below the top and reflection just above it.
# WKB fails between metal and crest in this film: solving the wave equation at
# normal incidence gives a factor of about 0.5 to 0.6, which lowers the current.
angle, w_angle = gauss(0.0, np.pi, 60)


def wkb_action(energy):
    d = phi - energy
    half = np.sqrt(d**2 - 4 * field * image) / (2 * field)
    x = d / (2 * field) - half * np.cos(angle)
    integral = np.sum(w_angle * half**2 * np.sin(angle)**2 / np.sqrt(x))
    return np.sqrt(2 * m_i * field / HB2) * integral


e_test = top - 0.1
root = np.sqrt((phi - e_test)**2 - 4 * field * image)
x_in, x_out = [(phi - e_test + s * root) / (2 * field) for s in (-1, 1)]
action_quad = quad(lambda x: np.sqrt(max(0.0, 2 * m_i / HB2 *
                   (barrier_profile(x) - e_test))), x_in, x_out, limit=200)[0]
assert abs(wkb_action(e_test) / action_quad - 1) < 1e-4
quantum = np.sqrt(HB2 / m_i * 2 * image / x_top**3)   # hbar*omega of the top
below, w_below = gauss(top - 0.25, top, 200)
above, w_above = gauss(top, top + 30 * kT, 300)
p_below = expit(-2 * np.array([wkb_action(e) for e in below]))
p_above = expit(2 * np.pi * (above - top) / quantum)
tunnel_factor = (np.sum(w_below * p_below * np.exp(-(below - top) / kT)) +
                 np.sum(w_above * p_above * np.exp(-(above - top) / kT))) / kT
assert tunnel_factor > 1

# Drift-diffusion away from the barrier top compared with free emission
length = quad(lambda x: np.exp((barrier_profile(x) - top) / kT),
              x_top, thickness)[0]
v_D = mobility * kT / (length * 1e-7)       # cm/s
diffusion_factor = v_D / (v_D + v_R * 100)

# Remaining neglected effects
slope_factor = np.exp(barrier_slope * q / kB)
nonpar_factor = quad(lambda e: e * (1 + nonparabolicity * kT * e) *
                     np.exp(-e), 0, 60)[0]
degeneracy = np.exp(-phi / kT) / 4          # first Fermi-Dirac correction
back_injection = np.exp(-field * thickness / kT)
J_lowered = J * image_factor
drift = mobility * field * 1e7              # cm/s
density = J_lowered / (q * drift)           # cm^-3
field_change = (q * density * 1e6 * thickness * 1e-9 /
                (eps_static * sc.epsilon_0)) / (field * 1e9)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("insulator mass", m_i, "m0")
show("metal mass", m_m, "m0")
show("comparison metal mass", m_m_alt, "m0")
show("barrier phi", phi, "eV")
show("depth W", W, "eV")
show("temperature", T, "K")
show("kT", kT, "eV")
show("film thickness", thickness, "nm")
show("field", field * 10, "MV/cm")
show("free-electron Richardson constant", A_free, "A/(cm2 K2)", 5)
show("A* from formula", A_star, "A/(cm2 K2)", 5)
show("A* from plot, metal mass 2", A_plot, "A/(cm2 K2)", 5)
show("A* from plot, metal mass 1", A_plot_alt, "A/(cm2 K2)", 5)
show("barrier from plot", phi_plot, "eV", 5)
show("ideal J at 400 K", J, "A/cm2")
show("ideal J at 300 K", J_300, "A/cm2")
show("wrong criterion / right flux", wrong_ratio)
show("incident modes at E_c+kT, mass 2", inc, "per nm2")
show("incident modes at E_c+kT, mass 1", inc_alt, "per nm2")
show("accepted modes, mass 2", acc, "per nm2")
show("accepted modes, mass 1", acc_alt, "per nm2")
show("accepted modes, formula", modes_formula, "per nm2")
show("critical angle, mass 2", np.degrees(np.arcsin(sin2**0.5)), "deg", 3)
show("critical angle, mass 1", np.degrees(np.arcsin(sin2_alt**0.5)), "deg", 3)
show("light emitter mass", light, "m0")
show("its shallow depth W/kT", shallow)
show("its crossing u_c/kT", crossing)
show("A_eff/A*, shallow, direct", direct_light)
show("A_eff/A*, shallow, formula", formula_light)
show("A_eff/A*, W to 0, direct", direct_zero)
show("u_c of light metal with W = 6 eV", crossing_deep, "eV")
show("N_c", N_c * 1e-6, "cm^-3", 3)
show("emission velocity v_R", v_R * 100, "cm/s", 3)
show("step transmission at kT, sharp", T_sharp, "", 3)
show("same, graded with 1 nm scale", T_smooth, "", 4)
show("mean sharp-step transmission, mass 2", T_mean, "", 3)
show("mean sharp-step transmission, mass 1", T_mean_alt, "", 3)
show("optical permittivity (rough)", eps_optical)
show("image-force lowering", lowering, "eV", 3)
show("image-force factor on J", image_factor, "", 3)
show("WKB tunnelling and reflection factor (not valid for this film)",
     tunnel_factor, "", 3)
show("mobility (rough)", mobility, "cm2/Vs")
show("diffusion velocity v_D", v_D, "cm/s", 3)
show("diffusion factor on J", diffusion_factor, "", 2)
show("assumed fall of barrier", barrier_slope * 1e3, "meV/K")
show("its factor on apparent A*", slope_factor, "", 3)
show("factor, transverse masses 0.3 and 0.6", aniso_factor, "", 3)
show("assumed nonparabolicity", nonparabolicity, "1/eV")
show("nonparabolicity factor", nonpar_factor, "", 4)
show("relative degeneracy correction", degeneracy, "", 2)
show("relative back injection", back_injection, "", 2)
show("static permittivity (rough)", eps_static)
show("relative field change, space charge", field_change, "", 2)
show("breakdown field (rough)", breakdown, "MV/cm")
show("field / breakdown field", field * 10 / breakdown, "", 2)
print("ALL CHECKS PASSED")
```

It prints:

```
insulator mass: 0.3 m0
metal mass: 2 m0
comparison metal mass: 1 m0
barrier phi: 1 eV
depth W: 6 eV
temperature: 400 K
kT: 0.03447 eV
film thickness: 20 nm
field: 0.2 MV/cm
free-electron Richardson constant: 120.17 A/(cm2 K2)
A* from formula: 36.052 A/(cm2 K2)
A* from plot, metal mass 2: 36.052 A/(cm2 K2)
A* from plot, metal mass 1: 36.052 A/(cm2 K2)
barrier from plot: 1 eV
ideal J at 400 K: 1.451e-06 A/cm2
ideal J at 300 K: 5.151e-11 A/cm2
wrong criterion / right flux: 6.667
incident modes at E_c+kT, mass 2: 25.21 per nm2
incident modes at E_c+kT, mass 1: 12.6 per nm2
accepted modes, mass 2: 0.02164 per nm2
accepted modes, mass 1: 0.02164 per nm2
accepted modes, formula: 0.0216 per nm2
critical angle, mass 2: 1.68 deg
critical angle, mass 1: 2.37 deg
light emitter mass: 0.1 m0
its shallow depth W/kT: 2
its crossing u_c/kT: 1
A_eff/A*, shallow, direct: 0.7547
A_eff/A*, shallow, formula: 0.7547
A_eff/A*, W to 0, direct: 0.3333
u_c of light metal with W = 6 eV: 3 eV
N_c: 6.35e+18 cm^-3
emission velocity v_R: 5.67e+06 cm/s
step transmission at kT, sharp: 0.546
same, graded with 1 nm scale: 0.9986
mean sharp-step transmission, mass 2: 0.472
mean sharp-step transmission, mass 1: 0.369
optical permittivity (rough): 4.5
image-force lowering: 0.08 eV
image-force factor on J: 10.2
WKB tunnelling and reflection factor (not valid for this film): 1.17
mobility (rough): 1 cm2/Vs
diffusion velocity v_D: 1.26e+05 cm/s
diffusion factor on J: 0.022
assumed fall of barrier: 0.1 meV/K
its factor on apparent A*: 3.19
factor, transverse masses 0.3 and 0.6: 1.41
assumed nonparabolicity: 0.2 1/eV
nonparabolicity factor: 1.014
relative degeneracy correction: 6.3e-14
relative back injection: 9.1e-06
static permittivity (rough): 25
relative field change, space charge: 3.3e-10
breakdown field (rough): 4 MV/cm
field / breakdown field: 0.05
ALL CHECKS PASSED
```
